# Shot noise in silicon film thickness, with the first smoothing correction

## Result

A film of mean thickness $h$ is built from atoms of volume $\Omega$ that arrive independently and stay where they land. Its thickness, averaged over a square of side $L$, fluctuates from square to square with the rms value

$$\delta h_0=\frac{\sqrt{\Omega h}}{L}.$$

For silicon with $\Omega=0.02\ \mathrm{nm^3}$, $h=10$ nm and $L=10$ nm this is $0.045$ nm, or $0.45\,\%$ of the thickness.

If the surface also relaxes downhill, in a linear model with smoothing length $\ell$, the first correction for $\ell\ll L$ is

$$\delta h\simeq\frac{\sqrt{\Omega h}}{L}\left(1-\frac{4}{3\sqrt\pi}\,\frac{\ell}{L}\right),\qquad \frac{4}{3\sqrt\pi}\approx0.752 .$$

Both formulas concern the average over a square. The point-to-point roughness inside the square is a different quantity.

## Leading order: counting atoms

Let $N$ atoms lie in the square. At constant film density their volume is $N\Omega$, so the averaged thickness is

$$H=\frac{N\Omega}{L^2}.$$

Its mean is $h$, hence the mean count is $N_0=hL^2/\Omega$.

To find the fluctuation of $N$, let $M$ atoms land on a large area $A$ that contains the square. The flux is uniform, so each atom falls in the square with probability $p=L^2/A$. Give atom $i$ a variable $n_i$, equal to 1 if it falls in the square and 0 if not. Since $n_i^2=n_i$,

$$\langle n_i\rangle=p,\qquad \operatorname{var}n_i=\langle n_i^2\rangle-\langle n_i\rangle^2=p-p^2=p(1-p).$$

The variances of independent variables add. With $N=\sum_i n_i$ and $Mp=N_0$,

$$\operatorname{var}N=Mp(1-p)=N_0\left(1-\frac{L^2}{A}\right)\;\longrightarrow\;N_0\qquad(L^2\ll A).$$

The term $L^2/A$ appears because the total number of atoms was fixed. For a field of side 1 µm it is $10^{-4}$, which is negligible here. In the limit of a large field the count is Poisson distributed.

Thickness is $\Omega/L^2$ times the count, so its rms fluctuation is

$$\delta h_0=\frac{\Omega}{L^2}\sqrt{N_0}=\frac{\Omega}{L^2}\sqrt{\frac{hL^2}{\Omega}}=\frac{\sqrt{\Omega h}}{L}.$$

### The numbers

The cubic cell of crystalline silicon has side $a=0.5431$ nm and holds eight atoms. This gives $a^3/8=0.02002\ \mathrm{nm^3}$ per atom, which supports the round value $0.02\ \mathrm{nm^3}$. Then

$$N_0=\frac{10\times10^2}{0.02}=50\,000,\qquad \sqrt{N_0}=223.6,$$

$$\delta h_0=\frac{0.02}{100}\times223.6\ \mathrm{nm}=0.0447\ \mathrm{nm}=44.7\ \mathrm{pm}.$$

This is less than the size of an atom. There is no contradiction, because an average over many atoms can change by a small fraction of an atomic height.

### Scaling with thickness and area

At fixed $L$ the fluctuation grows as $\sqrt h$, while the relative fluctuation $\delta h_0/h=\sqrt{\Omega/h}/L$ falls. At fixed $h$, halving the side doubles the fluctuation, since the square then holds a quarter of the atoms.

These laws were tested by placing atoms one by one at random on a field of 576 squares. An rms value estimated from 576 squares has a relative sampling error of about $1/\sqrt{2\times576}\approx3\,\%$.

- For $h=10$ nm and $L=10$ nm the simulation gave $0.0429$ nm, against $0.0447$ nm from the formula.
- For $h=2.5$ nm at the same $L$ it gave $0.0220$ nm, against half of $0.0447$ nm.
- For $L=5$ nm at $h=10$ nm it gave $0.0885$ nm, against twice $0.0447$ nm. Here the same field holds 2304 squares, so the sampling error is about $1.5\,\%$.

The first value is $4\,\%$ low, which is within ordinary sampling scatter.

## Random hops do not smooth the film

Suppose that each atom, after landing, makes a random hop that is independent of the other atoms and of the surface height. Let the hop have the same distribution everywhere, and let the field be periodic so that no atom is lost at its edge. A uniformly distributed starting point plus such a hop gives a uniformly distributed end point. The end points are also still independent. Every step of the counting argument therefore applies to them, and $\delta h_0$ is unchanged.

In the simulation, random hops of 5 nm rms along each axis gave $0.0462$ nm, again consistent with $0.0447$ nm. This is 0.0033 nm above the value before the hops, or about 7 % of 0.0447 nm. Each estimate has a sampling error of about 3 %, and the two are weakly correlated because they use the same atoms. The difference is about two standard deviations, which is only weak evidence of a rise, and the argument above shows that none is expected.

Random loss of arriving atoms is equally harmless if the final thickness is held fixed. If each atom sticks with probability $s$, it is counted with probability $sp$ instead of $p$, and the variance again tends to the mean number of counted atoms. Sampling with twice the arrivals and $s=1/2$ gave $0.0447$ nm.

To reduce the noise, the motion must respond to the atoms already present. That alone is not enough, since atoms that climb towards high places would increase the noise. Downhill motion, treated next, reduces it.

## First correction: downhill relaxation

### Spreading of a single deposit

The simplest model of height-dependent motion is the linear equation

$$\frac{\partial h(\mathbf r,t)}{\partial t}=\nu\nabla^2h+\text{random arrivals}.$$

Here $h(\mathbf r,t)$ is the local height and $\nu>0$ has the unit nm²/s. Material flows from high places to low ones, and the total volume is conserved. The equation contains no separate noise from the hopping itself.

Because the equation is linear, the deposits evolve independently and their heights add. A deposit of age $\tau$ has spread into a Gaussian whose variance along each axis is $\sigma^2=2\nu\tau$. For a total deposition time $t$, define

$$\ell=\sqrt{2\nu t},\qquad \sigma=\ell\sqrt u,\qquad u=\tau/t .$$

At constant growth rate the age fraction $u$ is uniformly distributed between 0 and 1.

### Variance from independent deposits

Let $F$ be the fraction of a deposit's volume that lies inside the square. It depends on the landing point and on the age. The averaged thickness is $H=(\Omega/L^2)\sum_iF_i$.

Let $r$ be the number of arrivals per area and time, so that $rt=h/\Omega$. A small element $d^2r_0\,d\tau$ receives one atom with the small probability $r\,d^2r_0\,d\tau$. Its contribution to the variance of $\sum F_i$ is $F^2r\,d^2r_0\,d\tau$, since the square of the mean is of second order in the small probability. Adding independent elements gives

$$\operatorname{var}H=\frac{\Omega^2}{L^4}\,r\int_0^t d\tau\int F^2\,d^2r_0 .$$

The Gaussian factorizes, $F=f(x_0)f(y_0)$, where $f$ is the fraction inside an interval of length $L$. With $G=\frac1L\int f^2dx_0$ the spatial integral is $L^2G^2$, and

$$\operatorname{var}H=\frac{\Omega^2}{L^4}\,\frac{h}{\Omega}\,L^2\int_0^1G^2\,du=\frac{\Omega h}{L^2}\int_0^1G^2\,du .$$

Without spreading $G=1$, and the leading result returns.

The same expression shows why random hops behave differently. A hopping atom ends inside the square as a whole, with probability $F$. Its contribution is then 1 or 0, with mean square $F$ instead of $F^2$. Since $\int F\,d^2r_0=L^2$ for any amount of spreading, the variance stays at its original value.

### The overlap integral

Let $P_\sigma$ be the normalized Gaussian of standard deviation $\sigma$. Writing $f$ as an integral over the interval,

$$\int f^2dx_0=\int_0^L\!dx\int_0^L\!dx'\int dx_0\,P_\sigma(x-x_0)P_\sigma(x'-x_0).$$

The inner integral is a convolution of two Gaussians. It equals a Gaussian in $d=x-x'$ with variance $2\sigma^2$. Pairs with separation $d$ fill a length $L-|d|$, so

$$G=\int_{-L}^{L}\left(1-\frac{|d|}{L}\right)P_{\sqrt2\sigma}(d)\,dd .$$

For $\sigma\ll L$ the limits can be moved to infinity with an exponentially small error. The mean of $|d|$ for a Gaussian of standard deviation $\sqrt2\sigma$ is $\sqrt{2/\pi}\,\sqrt2\,\sigma=2\sigma/\sqrt\pi$. Therefore

$$G\simeq1-\frac{2\sigma}{\sqrt\pi L},\qquad G^2\simeq1-\frac{4\sigma}{\sqrt\pi L}+\frac{4\sigma^2}{\pi L^2}.$$

Now average over age, using $\int_0^1\sqrt u\,du=2/3$ and $\int_0^1u\,du=1/2$:

$$\frac{\operatorname{var}H}{\Omega h/L^2}\simeq1-\frac{8}{3\sqrt\pi}\frac{\ell}{L}+\frac{2}{\pi}\frac{\ell^2}{L^2}.$$

The square root halves the first-order coefficient, because $\sqrt{1-y}\simeq1-y/2$. This gives the correction stated at the start. It is linear in $\ell/L$ because deposits near the boundary of the square are the ones that get shared, and they occupy a strip whose area is proportional to $\ell L$.

### How far the first correction reaches

The table compares the first-order factor with numerical integration of the full overlap integral, at $h=L=10$ nm.

| $\ell$ (nm) | first-order factor | full factor | full rms (nm) |
|---:|---:|---:|---:|
| 1 | 0.925 | 0.925 | 0.0414 |
| 3 | 0.774 | 0.779 | 0.0348 |
| 10 | 0.248 | 0.446 | 0.0199 |

The first correction is still good at $\ell/L=0.3$ because the next term in the rms is small. With $\epsilon=\ell/L$ and $c=4/(3\sqrt\pi)$, the variance factor is $(1-c\epsilon)^2+(2/\pi-c^2)\epsilon^2$. The second-order term of its square root is thus $\frac12(2/\pi-c^2)\epsilon^2\approx0.035\,\epsilon^2$. At $\ell=L$ the condition $\ell\ll L$ is broken and the first-order formula fails.

The overlap integral was also tested against a height field stepped forward in time on 1 nm pixels, with random arrivals and diffusion of the height. For $\ell=3$ nm the simulation gave $0.0352$ nm, against $0.0348$ nm from the integral.

## The opposite limit: strong smoothing

For $\ell\gg L$ most deposits have spread far beyond the square. Put $s=\sigma^2/L^2=u\ell^2/L^2$, so that $du=(L^2/\ell^2)\,ds$ and

$$\operatorname{var}H=\frac{\Omega h}{\ell^2}\int_0^{\ell^2/L^2}G^2(s)\,ds .$$

At large $s$ the Gaussian in $G$ is nearly constant over $|d|<L$ and equals $1/(\sqrt{4\pi s}\,L)$. The remaining integral of $1-|d|/L$ is $L$. Hence $G^2\simeq1/(4\pi s)$, and the integral grows logarithmically:

$$\operatorname{var}H\simeq\frac{\Omega h}{\ell^2}\left[\frac{1}{4\pi}\ln\frac{\ell^2}{L^2}+C\right],$$

where $C$ is a constant. The smoothing length has replaced $L$ as the main length, and the size of the square enters through the logarithm alone. In this model, shrinking the square well below $\ell$ raises the fluctuation slowly, whereas pure shot noise would give a rise as $1/L$.

## Effects that raise the fluctuation

### Atoms that arrive in pairs

If each event delivers two atoms that stay close together compared with $L$, then $N=2K$, where $K$ is the number of events, with mean and variance $N_0/2$. It follows that

$$\operatorname{var}N=4\operatorname{var}K=4\,\frac{N_0}{2}=2N_0 .$$

The rms thickness rises by $\sqrt2$, from $0.0447$ to $0.0632$ nm at the same mean thickness. Disilane, which carries two silicon atoms per molecule, approaches this case if both atoms are incorporated near the point of arrival.

### Flux error common to the film

A flux error shared by the whole film shifts all squares together. Within one film it only rescales the shot noise: a relative flux error $\varepsilon$ changes that rms by the factor $\sqrt{1+\varepsilon}\simeq1+\varepsilon/2$, which is negligible for an error of 1 %. It does, however, add to the variation between runs. For a $1\,\%$ rms error the common shift is $0.01\times10=0.10$ nm. Independent contributions add in variance:

$$\sqrt{0.0447^2+0.10^2}\ \mathrm{nm}=0.1095\ \mathrm{nm}.$$

A measurement that compares different runs would therefore be dominated by flux control in this example. One that compares squares of the same film would still see the shot noise.

### Wide terraces

In ideal layer-by-layer epitaxy on a (001) surface, the film ends in one partly filled layer of height $d_1=a/4=0.1358$ nm. If the terraces are much wider than $L$, nearly every square lies wholly on the upper or the lower level. With a fraction $\theta$ of the surface on the upper level, the two-valued variable has variance $d_1^2\theta(1-\theta)$, by the same algebra as for $n_i$.

A 10 nm film contains $73.65$ layers, so $\theta=0.65$ and

$$\delta h=d_1\sqrt{\theta(1-\theta)}=0.1358\times\sqrt{0.65\times0.35}\ \mathrm{nm}\approx0.065\ \mathrm{nm}.$$

This exceeds the shot-noise value, although the atoms are highly mobile. Mobility has gathered them into islands much larger than the square. In this ideal limit the fluctuation vanishes when a layer is complete and returns as the next one fills. It exceeds the shot-noise value only for $\theta$ between about 0.12 and 0.88. A change of $1\,\%$ in the film thickness already shifts the filling by 0.74 of a layer, so the value $0.065$ nm belongs to a thickness of exactly 10 nm.

## Comparison with real silicon growth

The example is closest to dense silicon deposited cold from a beam of single atoms, where motion after landing is short. Cold-deposited silicon is usually amorphous and can contain small voids, which the assumption of constant density leaves out. If voids of volume $v$ are placed at random and fill a fraction $f$ of the film, the same counting argument gives them an rms contribution $\sqrt{fvh}/L$. For $f=5\,\%$ and a void diameter of 1 nm this is about $0.051$ nm. The count treats the voids as independent points. Sharing of voids across the edge of the square lowers the value to about $0.049$ nm, and forbidding voids to overlap lowers it further, to about $0.04$ nm. The void contribution is thus comparable to the shot noise of the atoms. The formula therefore describes a real cold film only if such voids are rare or very small. A rough typical growth rate of 0.1 nm/s gives a deposition time of 100 s. The rate drops out of $\delta h_0$ at fixed thickness. Whether it enters the smoothing length $\ell=\sqrt{2\nu t}$ depends on the mechanism. If $\nu$ is independent of the rate, slower growth gives more smoothing. Thermal surface diffusion, the usual rate-independent mechanism, is not described by this equation. It gives a term $-K\nabla^4h$, a length $\ell=(2Kt)^{1/4}$, a first-order coefficient of about $0.62$ instead of $0.752$, and noise from the hopping that is left out here. If each atom moves only once, just after landing, $\nu$ is proportional to the rate and $\ell$ depends on the thickness alone. Real films break the assumption that atoms stay put. The value of $\ell$ for cold growth is not determined here. With $\ell=1$ nm the estimate falls by about $7\,\%$, from $0.0447$ to $0.0414$ nm, and with $\ell=3$ nm it falls by about $22\,\%$, to $0.0348$ nm. Smoothing accumulates over the whole deposition, so $\ell$ can be many atomic spacings even if each atom makes only one downhill step to a neighbouring site. In a square-lattice model with that rule $\nu$ is about $0.7$ squared site spacings per deposited layer. For a 10 nm film this gives $\ell\approx2$ nm with sites $0.27$ nm apart (37 layers) and $\ell\approx4$ nm with sites $0.38$ nm apart (74 layers). In hot chemical vapour deposition of epitaxial silicon the atoms can travel much farther, and the independent-arrival formula should then serve as a reference value. The wide-terrace limit, about $0.065$ nm here, shows that the true fluctuation may lie above it. Sticking that depends on the local height, for example through shadowing, also breaks independence and is not sized here.

The numerical output below lists the simulated and numerically integrated values. The first-order factors in the table follow directly from the formula.

## Numbers as computed

```
mean thickness h = 10 nm
side of square L = 10 nm
atomic volume used = 0.02 nm3
silicon lattice parameter = 0.5431 nm
atomic volume from lattice = 0.02002 nm3
growth rate (rough) = 0.1 nm/s
deposition time = 100 s
mean atoms in square = 50000
rms atom-number fluctuation = 223.6
SHOT-NOISE THICKNESS RMS = 0.0447 nm
same in picometres = 44.7 pm
relative to thickness = 0.447 %
binomial sum, 1 um field: rms = 0.0447 nm
number of squares in thrown-atom test = 576
thrown atoms: rms = 0.0429 nm
random hop length per axis = 5 nm
thrown atoms after random hops: rms = 0.0462 nm
thrown atoms, h = 2.5 nm: rms = 0.0220 nm
thrown atoms, L = 5 nm: rms = 0.0885 nm
half of arrivals lost, same h: rms = 0.0447 nm
two atoms per event: rms = 0.0632 nm
common flux error = 1 %
common thickness error = 0.10 nm
total run-to-run rms = 0.1095 nm
sampled rms within one film = 0.0447 nm
smoothing length 1 nm: ratio = 0.925, rms = 0.0414 nm
smoothing length 3 nm: ratio = 0.779, rms = 0.0348 nm
smoothing length 10 nm: ratio = 0.446, rms = 0.0199 nm
height-field simulation, 3 nm: rms = 0.0352 nm
(001) layer spacing = 0.1358 nm
number of layers in film = 73.65
filling of top layer = 0.65
wide-terrace limit: rms = 0.0647 nm
sliding window on terraces: rms = 0.0642 nm
```
